\section*{Surface depletion and the Hall thickness of a GaAs film}

\section{The problem}

An n-type GaAs film of thickness $d=500$ nm lies on a semi-insulating substrate. It was grown for a net donor density of $10^{17}\ \mathrm{cm^{-3}}$. The relative permittivity is 12.9, and charge in surface states bends the bands upward by $V=0.6$ V at the free surface. At 300 K a Hall bar made from the film carries a current $I=0.10$ mA in a perpendicular magnetic field $B=0.50$ T, and the Hall voltage has magnitude $V_H=7.658$ mV.

(a) How deep is the surface depletion at the intended doping? (b) What thickness belongs in the Hall analysis? (c) What net donor density $N$ does the reading imply if the intended value is not taken for granted?

The donors are taken as ionised and uniformly distributed, the electron mobility $\mu$ as uniform, and the substrate as a perfect insulator that leaves the back of the film neutral. The Hall factor, which allows for a spread of scattering times, is set to one. Most of these assumptions are examined at the end; the uniform distribution of donors is kept throughout. Below, $q>0$ is the elementary charge and $\varepsilon=1.14219\times10^{-10}$ F/m is the permittivity of the film.

\section{A tempting solution}

A direct route is to write the Hall voltage of a slab as $V_H=IB/(qnd)$ and solve for $n$:
\begin{equation}
n=\frac{IB}{qV_Hd}
=\frac{(1.0\times10^{-4})(0.50)}{(1.602\times10^{-19})(7.658\times10^{-3})(5.0\times10^{-7})}\ \mathrm{m^{-3}}
=8.15\times10^{22}\ \mathrm{m^{-3}} .
\end{equation}
This is $8.15\times10^{16}\ \mathrm{cm^{-3}}$. With every donor ionised, the conclusion would be that the film holds 18.5\% fewer donors than intended.

\section{Where the fault lies}

To find the faulty step, we ask what a Hall bar measures when the electron density $n(z)$ varies with depth $z$. Let $x$ run along the current and $y$ across the bar. An electron drifts with velocity $\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B)$, where $\mathbf B$ points along $z$. With $\beta=\mu B$ the components are
\begin{align}
v_x+\beta v_y&=-\mu E_x, & v_y-\beta v_x&=-\mu E_y .
\end{align}
Subtracting $\beta$ times the second equation from the first isolates $v_x$; adding $\beta$ times the first to the second isolates $v_y$. The current density $\mathbf j=-qn\mathbf v$ is then
\begin{align}
j_x&=\frac{qn\mu}{1+\beta^2}(E_x-\beta E_y), &
j_y&=\frac{qn\mu}{1+\beta^2}(E_y+\beta E_x).
\end{align}
The in-plane field is the same at all depths: the static field has no curl, so $\partial E_x/\partial z=\partial E_z/\partial x$, and the right side vanishes in a film that is uniform along its plane. The same holds for $E_y$. Integration over depth therefore acts on $n$ alone and replaces it by the sheet density
\begin{equation}
n_s=\int_0^d n(z)\,dz .
\end{equation}
No net current crosses the bar, so $E_y=-\beta E_x$. The current per unit width becomes
\begin{equation}
K_x=\frac{q\mu n_s}{1+\beta^2}(1+\beta^2)E_x=q\mu n_sE_x .
\end{equation}
For a bar of width $W$, $I=K_xW$ and $V_H=|E_y|W$, hence
\begin{equation}
V_H=I\,\frac{\beta}{q\mu n_s}=\frac{IB}{qn_s}.
\label{eq:hall}
\end{equation}
The reading fixes $n_s$ and contains no thickness:
\begin{equation}
n_s=\frac{IB}{qV_H}=4.075\times10^{16}\ \mathrm{m^{-2}}=4.075\times10^{12}\ \mathrm{cm^{-2}} .
\end{equation}

So far nothing is wrong. The fault is the division by $d$. The quotient $n_s/d$ is a correct average of the electron density over the film, but it equals the donor density only if electrons fill the whole film. Near the surface they do not: the donors there have given their electrons to surface states.

\section{The depth of the depletion}

Let $\psi(z)$ be the upward band bending in volts, with $z=0$ at the surface, $\psi(0)=V$, and $\psi=0$ in the neutral interior. The electrostatic potential is $-\psi$ and the charge density is $q(N-n)$, so Poisson's equation reads
\begin{equation}
\psi''=\frac{q}{\varepsilon}(N-n).
\label{eq:poisson}
\end{equation}
In the full-depletion approximation $n=0$ for $0<z<w$ and $n=N$ beyond. The field and the bending vanish at $w$. Integrating twice from there gives
\begin{align}
\psi'(z)&=-\frac{qN}{\varepsilon}(w-z), &
\psi(z)&=\frac{qN}{2\varepsilon}(w-z)^2 .
\end{align}
Setting $\psi(0)=V$,
\begin{equation}
w=\sqrt{\frac{2\varepsilon V}{qN}} .
\label{eq:w}
\end{equation}
For the intended density,
\begin{equation}
w^2=\frac{2(1.14219\times10^{-10})(0.6)}{(1.602177\times10^{-19})(10^{23})}\ \mathrm{m^2}
=8.555\times10^{-15}\ \mathrm{m^2},
\end{equation}
so $w=92.5$ nm, or 92 nm when the unrounded value 92.49 nm is cut to two figures. This answers (a).

\subsection{Does a blurred edge spoil the count?}

The electron density does not drop in a step. It falls over a distance set by the Debye length $\sqrt{\varepsilon V_t/(qN)}=13.6$ nm, where $V_t=kT/q=25.85$ mV. That is 15\% of $w$, which might suggest a large error. The Hall effect, however, needs only the number of missing electrons, and this number follows from the surface field. Define $w_{\rm eff}$ by
\begin{equation}
Nw_{\rm eff}=\int_0^d(N-n)\,dz .
\end{equation}
Integrating (\ref{eq:poisson}) once, with zero field at the back, gives $-\psi'(0)=qNw_{\rm eff}/\varepsilon$. A second relation comes from multiplying (\ref{eq:poisson}) by $\psi'$. The left side becomes the derivative of $\psi'^2/2$, and integration from the surface to the interior gives
\begin{equation}
-\frac{\psi'(0)^2}{2}=\frac{q}{\varepsilon}\int_V^0(N-n)\,d\psi
\quad\Longrightarrow\quad
\psi'(0)^2=\frac{2q}{\varepsilon}\int_0^V(N-n)\,d\psi .
\end{equation}
For Boltzmann electrons $n=Ne^{-\psi/V_t}$, and the last integral is $N[V-V_t(1-e^{-V/V_t})]$. Here $V/V_t\approx23$, so the exponential is negligible. Eliminating the surface field,
\begin{equation}
w_{\rm eff}^2=\frac{\varepsilon^2\psi'(0)^2}{q^2N^2}=\frac{2\varepsilon(V-V_t)}{qN}.
\label{eq:weff}
\end{equation}
The blurred edge thus lowers the depth by a fraction of about $V_t/(2V)$, or 2\%. The edge is wide, but electrons that spill into the depleted side are largely balanced by those missing on the other side.

At this doping Boltzmann statistics are only approximate: $N$ is about a quarter of the effective density of states $N_c=4.35\times10^{17}\ \mathrm{cm^{-3}}$, computed for an effective mass of 0.067 electron masses. Fermi statistics give $n=N_cF_{1/2}(\eta-\psi/V_t)$, where $\eta$ is the interior Fermi level above the band edge in units of $kT$, and
\begin{equation}
F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad \frac{dF_{3/2}}{d\eta}=F_{1/2}.
\end{equation}
The derivative rule turns $\int_0^Vn\,d\psi$ into $N_cV_tF_{3/2}(\eta)$, apart from a negligible surface term. Since $N=N_cF_{1/2}(\eta)$, the only change in (\ref{eq:weff}) is that $V_t$ is multiplied by $F_{3/2}(\eta)/F_{1/2}(\eta)$.

These formulas were tested against a numerical solution of (\ref{eq:poisson}) across the 500 nm film, in which the missing electrons were counted directly. Formula and count agree at 90.48 nm for Boltzmann and 90.40 nm for Fermi statistics. The sharp-edge value of 92.5 nm is therefore adequate for the correction, and we keep it for its simple algebra.

\section{The corrected Hall thickness and density}

The electrons occupy the length $d-w$, so
\begin{equation}
n_s=N(d-w),\qquad d-w=500-92.5=407.5\ \mathrm{nm}.
\label{eq:sheet}
\end{equation}
This is the Hall thickness asked for in (b). Dividing the measured sheet density by it gives
\begin{equation}
\frac{4.075\times10^{12}\ \mathrm{cm^{-2}}}{4.075\times10^{-5}\ \mathrm{cm}}=1.00\times10^{17}\ \mathrm{cm^{-3}} .
\end{equation}
The film has the intended doping, and the apparent shortage of 18.5\% is the fraction $w/d$.

This argument used the intended density to find $w$. It shows that the intended density is consistent with the reading, but not yet that no other density would be. For (c), $w$ must be allowed to depend on the unknown $N$.

\subsection{A second trap: correcting once}

One could compute $w$ from the naive density and correct once. Since $w\propto N^{-1/2}$, a density that is too low gives a depth that is too large:
\begin{equation}
w=\frac{92.5\ \mathrm{nm}}{\sqrt{0.815}}=102.5\ \mathrm{nm},\qquad
N=\frac{n_s}{d-w}=1.025\times10^{17}\ \mathrm{cm^{-3}} .
\end{equation}
The result is now 2.5\% too high. Repeating the step gives $0.997$ and then $1.0003$, in units of $10^{17}\ \mathrm{cm^{-3}}$.

The alternation follows from the slope of the map $g(N)=n_s/[d-w(N)]$. With $dw/dN=-w/(2N)$, and with $n_s=N(d-w)$ at the solution,
\begin{equation}
g'(N)=\frac{n_s}{(d-w)^2}\frac{dw}{dN}=-\frac{w/2}{d-w}=-\frac{46.2}{407.5}=-0.113 .
\end{equation}
Close to the solution, each step reverses the sign of the error and reduces it about ninefold. The iteration converges locally when $w/2<d-w$, that is, when $d>1.5\,w$. In a test with a small initial error, one step reduced the error for $d=1.55\,w$ and enlarged it for $d=1.45\,w$.

\subsection{The closed solution}

The iteration can be avoided. Put $a=\sqrt{2\varepsilon V/q}$, so that $w=a/\sqrt N$ and $Nw=a\sqrt N$. Equation (\ref{eq:sheet}) becomes a quadratic in $\sqrt N$:
\begin{equation}
d\,(\sqrt N)^2-a\sqrt N-n_s=0 .
\end{equation}
The product of its roots is $-n_s/d<0$, so exactly one root is positive, and $\sqrt N$ must be positive:
\begin{equation}
\sqrt N=\frac{a+\sqrt{a^2+4dn_s}}{2d}.
\label{eq:root}
\end{equation}
In SI units $a^2=8.555\times10^{8}\ \mathrm{m^{-1}}$, $a=2.925\times10^4\ \mathrm{m^{-1/2}}$ and $4dn_s=8.150\times10^{10}\ \mathrm{m^{-1}}$. Hence
\begin{equation}
\sqrt N=\frac{2.925\times10^4+2.870\times10^5}{1.0\times10^{-6}}\ \mathrm{m^{-3/2}}
=3.162\times10^{11}\ \mathrm{m^{-3/2}},
\end{equation}
and $N=1.00\times10^{23}\ \mathrm{m^{-3}}=1.00\times10^{17}\ \mathrm{cm^{-3}}$. This answers (c): for the given $V$ and $d$, no other density fits the reading within the model. The reading was constructed from the model at this density, so the agreement checks the inversion and says nothing about real films.

A less circular check uses the numerical Fermi profile. Its layer conductivities were added and the resulting tensor inverted to obtain a Hall reading, which was then analysed with (\ref{eq:root}). The result is $1.005\times10^{17}\ \mathrm{cm^{-3}}$, high by 0.5\% relative to the density put in. That is the cost of the sharp edge in this film.

\section{What else the thickness changes}

The sheet resistance at zero transverse current is $R_s=E_x/K_x=1/(q\mu n_s)$. Combined with (\ref{eq:hall}), it gives
\begin{equation}
\mu=\frac{V_H}{IBR_s},
\end{equation}
so the mobility needs no thickness and no depletion correction. The resistivity does. For a mobility of $4000\ \mathrm{cm^2/Vs}$, a rough typical value at this doping, $R_s=383$ ohm per square. The neutral material has $\rho=R_s(d-w)=0.0156$ ohm cm, whereas $R_sd=0.0191$ ohm cm is too high by the factor $d/(d-w)=1.227$.

In the sharp-edge model, with doping and band bending held fixed, the naive density is low by 4.6\% at $d=2000$ nm, 9.2\% at 1000 nm, 31\% at 300 nm and 62\% at 150 nm. When $d$ falls to $w$, the sharp-edge model leaves no conducting layer.

The opposite limit of (\ref{eq:root}) is instructive. If the reading gives a very small $n_s$, with $4dn_s\ll a^2$, then
\begin{equation}
N\to\frac{a^2}{d^2}=\frac{2\varepsilon V}{qd^2},
\end{equation}
the density at which $w=d$. For the 500 nm film this is $3.4\times10^{15}\ \mathrm{cm^{-3}}$, while the naive density tends to zero. A nearly empty film can therefore still contain many donors. The limit is only a guide to size: a film with fewer donors is depleted throughout in the sharp-edge model, yet its few thermal electrons can also give a very small $n_s$. By (\ref{eq:hall}), a small $n_s$ shows up as a large Hall voltage at fixed current. Moreover, once the remaining layer is no thicker than the Debye length, the back of the film is not neutral, and both (\ref{eq:w}) and (\ref{eq:weff}) lose their basis.

\section{How far to trust the corrected density}

Errors in the inputs follow from the differential of $Nd-a\sqrt N=n_s$. Because $a\propto\sqrt V$, the term $a\sqrt N=Nw$ changes by $\tfrac12Nw\,(d\ln N+d\ln V)$. Dividing by $N$ and collecting terms,
\begin{equation}
\left(d-\frac w2\right)d\ln N=(d-w)\,d\ln n_s+\frac w2\,d\ln V-d\;d\ln d .
\end{equation}
For this film the coefficients of $d\ln N$ are $0.898$ for $n_s$, $0.102$ for $V$ and $-1.102$ for $d$, each with the other two inputs held fixed. The thickness carries a minus sign because a thicker film needs fewer donors per volume to hold the same sheet density. A 1\% error in thickness matters about eleven times as much as a 1\% error in band bending.

The parameters describe an ordinary doped layer: a bending of 0.6 V is a rough value for a free GaAs surface, where surface states hold the Fermi level deep in the gap. The interior Fermi level lies about 0.04 eV below the band edge, so 0.6 V places the surface Fermi level 0.64 eV below it; pinning at the middle of the 1.42 eV gap would correspond to about 0.68 V. Real films depart from the model in several ways. The shifts below are changes in the inferred $N$ for the same reading, relative to $1.00\times10^{17}\ \mathrm{cm^{-3}}$.

\begin{itemize}
\item \textbf{Hall factor.} If scattering times depend on energy, then $n_s=r_HIB/(qV_H)$. A rough value $r_H=1.1$ raises $N$ by 9.0\%, the largest shift in this list. The mobility obtained above is then $r_H$ times the drift mobility.
\item \textbf{Band bending.} Taking 0.5 V or 0.7 V instead of 0.6 V changes $N$ by $-1.8\%$ or $+1.6\%$.
\item \textbf{Substrate side.} Acceptors of density $N_A$ in the substrate deplete the film to a depth $w_b$ from below. Neutrality requires $Nw_b=N_Ax_s$, where $x_s$ is the charged depth in the substrate. The total bending is $V_b=q(Nw_b^2+N_Ax_s^2)/(2\varepsilon)$, so $w_b^2=2\varepsilon V_bN_A/[qN(N+N_A)]$. Assumed values $N_A=10^{15}\ \mathrm{cm^{-3}}$ and $V_b=0.6$ V give $w_b\approx9$ nm and raise $N$ by about 2\%. This depth is below the Debye length, so the edge is not sharp there and the shift is only an estimate of size. A substrate with more fixed charge would take more.
\item \textbf{Thermal edge.} Using the Fermi form of $w_{\rm eff}$ lowers $N$ by 0.5\%.
\item \textbf{Edge mobility.} Suppose the mobility falls linearly with the local electron density, $\mu(z)=\mu\,[1+n(z)/N]/2$, so that it reaches half its interior value where the density goes to zero. The apparent $n_s$ is then low by 0.3\%, and allowing for this raises $N$ by about 0.2\%. The size depends on this assumed form: a mobility that drops already where $n$ is only slightly below $N$ gives a larger shift, and one that drops only where $n$ is small gives a smaller one.
\end{itemize}

Two other assumptions look safe here. The surface field $2V/w=0.13$ MV/cm is well below a rough breakdown field of 0.5 MV/cm. The donor Bohr radius is $a_B=10.2$ nm, so $N^{1/3}a_B=0.47$ exceeds the rough value 0.25 above which donor electrons are no longer bound to single donors; freeze-out should not reduce the count.

Ignoring the surface depletion lowers the inferred density by 18.5\%, more than any one of the other effects changes it at the sizes assumed. Still, including a Hall factor of 1.1 would alone raise the inferred density by about 9\%, and a larger Hall factor would raise it more. The computed values are collected in the numerical output below.

\section*{Computed results}
\begin{verbatim}
relative permittivity: 12.9
band bending: 0.60 V
donor density: 1.000e+17 cm^-3
film thickness: 500.0 nm
temperature: 300 K, kT/q: 25.85 mV
current: 0.10 mA, field: 0.50 T
mobility (rough input): 4000 cm2/Vs
effective mass ratio (input): 0.067
permittivity eps: 1.14219e-10 F/m
elementary charge: 1.602177e-19 C
w squared: 8.55479e-15 m^2
surface depletion w: 92.49 nm
surface field: 0.1297 MV/cm
Hall thickness d - w: 407.51 nm
sheet density: 4.0751e+12 cm^-2
Hall voltage: 7.6581 mV
naive density n_s/d: 8.1502e+16 cm^-3
naive density too low by: 18.50 %
factor d/(d-w): 1.2270
iterate 0: 8.15016e+16 cm^-3
iterate 1: 1.02505e+17 cm^-3
iterate 2: 9.97217e+16 cm^-3
iterate 3: 1.00032e+17 cm^-3
iterate 4: 9.99964e+16 cm^-3
error multiplier per iteration: -0.1135
corrected density: 1.0000e+17 cm^-3
sheet resistance: 382.91 ohm per square
resistivity with d: 0.01915 ohm cm
resistivity with d-w: 0.01560 ohm cm
naive deficit at d=150 nm: 61.66 %
naive deficit at d=300 nm: 30.83 %
naive deficit at d=1000 nm: 9.25 %
naive deficit at d=2000 nm: 4.62 %
dlnN/dlnV: 0.1019
dlnN/dln n_s: 0.8981
dlnN/dln d: -1.1019
Debye length: 13.58 nm
w_eff, Boltzmann grid: 90.48 nm
w_eff, Boltzmann formula: 90.48 nm
w_eff, Fermi grid: 90.40 nm
w_eff, Fermi formula: 90.40 nm
N from Fermi profile: 1.0046e+17 cm^-3
N shift, thermal and Fermi: -0.46 %
N shift, Hall factor 1.1: +8.96 %
N shift, bending 0.5 V: -1.76 %
N shift, bending 0.7 V: +1.65 %
substrate acceptors (assumed): 1.0e+15 cm^-3
substrate-side bending (assumed): 0.60 V
substrate-side depletion in film: 9.20 nm
N shift, substrate side: +2.03 %
n_s shift, halved edge mobility: -0.276 %
mobility times field: 0.20
conduction-band density Nc: 4.352e+17 cm^-3
donor Bohr radius a_B: 10.19 nm
N^(1/3) a_B: 0.473
\end{verbatim}
